# Dislocation emission in aligned shear from a path-independent energy integral

**The number to explain**

Three model stacking-energy laws for a copper-like slip plane have peak shear strengths of 3.45, 3.61 and 4.69 GPa. Put each on the plane directly ahead of a crack, load the crack in shear, and solve for the slip. All three lose equilibrium at the same energy release rate, 0.170 J/m². Why does a plane that is 36 % stronger than another not hold a larger load?

What the laws share is the height of their energy maximum, the unstable stacking energy \(\gamma_{us}=0.170\) J/m².

**Setting**

The crack occupies \(y=0,\ x<0\), with traction-free faces. The body is isotropic, linear elastic and in plane strain, with shear modulus \(\mu\) and Poisson ratio \(\nu\). The slip plane is the prolongation \(y=0,\ x>0\), and slip is along \(x\), so it creates no surface step. Loading is pure mode II: far from the tip, but still close compared with the crack length, the shear stress ahead is \(K/\sqrt{2\pi x}\).

**Stage 1: a crack without slip**

Take a function \(Z(z)\), \(z=x+iy\), analytic off the line \(y=0\), with \(Z(\bar z)=\overline{Z(z)}\). Write \(R=\mathrm{Re}\,Z\), \(I=\mathrm{Im}\,Z\), and \(R',I'\) for the parts of \(dZ/dz\). A shear field is

\[
\sigma_{xx}=2I+yR',\quad \sigma_{yy}=-yR',\quad \sigma_{xy}=R-yI'.
\]

Since \(\partial_yR=-I'\) and \(\partial_yI=R'\), we have \(\partial_x\sigma_{xx}+\partial_y\sigma_{xy}=(2I'+yR'')+(-I'-I'-yR'')=0\). The other equilibrium equation follows in the same way: \((R'-yI'')+(-R'+yI'')=0\). With \(\hat Z'=Z\), the displacements are

\[
2\mu u=2(1-\nu)\,\mathrm{Im}\hat Z+yR,\qquad
2\mu v=-(1-2\nu)\,\mathrm{Re}\hat Z-yI .
\]

Differentiation gives \(2\mu u_x=2(1-\nu)I+yR'=(1-\nu)\sigma_{xx}-\nu\sigma_{yy}\), \(2\mu v_y=-2\nu I-yR'=(1-\nu)\sigma_{yy}-\nu\sigma_{xx}\) and \(\mu(u_y+v_x)=R-yI'=\sigma_{xy}\), which is Hooke's law. For the crack, \(Z=K/\sqrt{2\pi z}\). It is imaginary on the faces, so the traction vanishes there.

Now define, on a counterclockwise path from the lower to the upper face,

\[
J=\int\left(W\,dy-T_i\,\partial_xu_i\,ds\right),
\]

where \(W\) is the elastic energy density and \(T_i=\sigma_{ij}n_j\) is the traction on the outward side. In a homogeneous body in equilibrium,

\[
\partial_xW=\sigma_{ij}\partial_x\partial_ju_i=\partial_j(\sigma_{ij}\partial_xu_i).
\]

The divergence theorem therefore gives zero for any closed path around regular material. Crack faces add nothing, because \(dy=0\) and \(T_i=0\) on them. Hence \(J\) is the same on all paths around the tip.

Choose a thin rectangle with long sides at \(y=\pm\epsilon\). There \(dy=0\), and the needed product is

\[
2\mu(\sigma_{xy}u_x+\sigma_{yy}v_x)
=(R-yI')\left[2(1-\nu)I+yR'\right]+yR'\left[(1-2\nu)R+yI'\right].
\]

The terms in \(y^2\) cancel. The two terms in \(yRR'\) add to \(2(1-\nu)yRR'\), so the right side is

\[
2(1-\nu)\left[RI+y(RR'-II')\right]=(1-\nu)\left[\mathrm{Im}Z^2+y\,\partial_x\mathrm{Re}Z^2\right].
\]

The last term integrates to end values multiplied by \(\epsilon\), which vanish as \(\epsilon\to0\), as do the short sides. The upper side runs leftwards and the lower rightwards, hence

\[
J=\frac{1-\nu}{2\mu}\,\mathrm{Im}\oint Z^2dz .
\]

For the crack \(Z^2=K^2/(2\pi z)\), whose integral is \(iK^2\). Thus

\[
J=G=\frac{(1-\nu)K^2}{2\mu}. \tag{1}
\]

This is the energy released per unit area of crack advance.

**A limit: one dislocation already emitted**

Place an edge dislocation at \(x=s\), with slip \(b\) between it and the tip. Add to \(Z\)

\[
Z_d=\frac{Ab\sqrt s}{\sqrt z\,(z-s)},\qquad A=\frac{\mu}{2\pi(1-\nu)}.
\]

The faces stay traction-free. Near \(s\), \(\hat Z_d\simeq Ab\ln(z-s)\), whose imaginary part is \(\pm\pi Ab\) just behind the dislocation. The jump in \(u\) is \((1-\nu)2\pi Ab/\mu=b\), which fixes \(A\).

At large \(|z|\), \(Z_d\) falls as \(|z|^{-3/2}\), so a path around both objects still gives (1). Near the tip, \(Z_d\simeq-Ab/\sqrt{sz}\), so a path around the tip alone sees

\[
K_{tip}=K-Ab\sqrt{2\pi/s}.
\]

The dislocation shields the tip. Insert this into (1), using \((1-\nu)/\mu=1/(2\pi A)\):

\[
J_{far}-J_{tip}=b\left[\frac{K}{\sqrt{2\pi s}}-\frac{Ab}{2s}\right].
\]

This is the force on the dislocation: the push of the load minus the pull of the free surface.

For the copper-like numbers used below, with \(s=3\) nm and \(K=4.973\) GPa√nm, \(K_{tip}=2.493\) GPa√nm. Direct quadrature of the defining integral gives 0.170000 J/m² on both a circle and an oval around tip and dislocation, and 0.042745 J/m² around the tip alone. The last value agrees with \(0.170\,(2.493/4.973)^2=0.0427\).

**Stage 2: slip spread over the plane**

A nascent dislocation is a smooth slip \(\delta(x)=u(x,0^+)-u(x,0^-)\). Let the plane respond locally and reversibly,

\[
\tau=\frac{d\Phi}{d\delta},\qquad \Phi(0)=0,
\]

with \(\Phi\) rising to its maximum \(\gamma_{us}\) at the unstable slip. Locality means that the stress at a point depends on the slip at that point alone.

Far away, the field of the distributed slip decays faster than \(r^{-1/2}\), so the outer path still gives (1). Now shrink the path onto both sides of the slip plane. Here \(dy=0\), \(\sigma_{yy}=0\), and the shear traction is continuous. With the upper side traversed leftwards,

\[
J=-\int_0^\infty\tau\left(u_x^+-u_x^-\right)dx
=-\int_0^\infty\tau\frac{d\delta}{dx}\,dx
=\Phi(\delta_{tip}),
\]

because \(\delta\to0\) far ahead. A small arc around the tip must also vanish. Slip removes the inverse-square-root singularity. The step in traction from \(\tau(\delta_{tip})\) to zero at the tip can leave a logarithmic stress, but its contribution, at most of order \(r\ln^2r\), vanishes. Therefore

\[
\frac{(1-\nu)K^2}{2\mu}=\Phi(\delta_{tip}). \tag{2}
\]

From far ahead up to the tip, the profile takes every slip between zero and \(\delta_{tip}\). The integral adds up \(\tau\,d\delta\) over these values, wherever they occur, so the width of the slip zone drops out.

Test the weak-load limit. If \(\Phi\simeq k\delta^2/2\), then (2) gives \(\delta_{tip}=K\sqrt{(1-\nu)/(\mu k)}\): slip is proportional to load and disappears for a rigid plane.

**Stage 3: the largest load**

Differentiate (2):

\[
\frac{dG}{d\delta_{tip}}=\tau(\delta_{tip}).
\]

The load rises while the tip resists slip, even after the tip has passed its peak stress. It stops rising when \(\tau\) returns to zero, at the top of the energy curve. Since \(\Phi\le\gamma_{us}\), no equilibrium of this kind exists for \(G>\gamma_{us}\). The emission condition is

\[
G=\gamma_{us},\qquad K_c=\sqrt{\frac{2\mu\gamma_{us}}{1-\nu}}. \tag{3}
\]

This answers the opening question. Peak strength is the steepest slope of the energy curve; the load limit is set by its height. The height is the area under the stress curve up to the unstable slip. At equal height, a higher peak is therefore offset by lower stress at other slips or by a shorter range of slip.

Equation (2) by itself bounds the load. It does not show that equilibria exist all the way up to the bound, or that they are stable. For that the slip profile is needed.

**Stage 4: solving for the slip without the energy integral**

Treat the profile as dislocations of density \(-d\delta/ds\). The stress of each is \(Z_d\) on the slip plane, so

\[
\tau(\delta(x))=\frac{K}{\sqrt{2\pi x}}-A\,\mathrm{PV}\!\int_0^\infty\frac{d\delta}{ds}\sqrt{\frac sx}\,\frac{ds}{x-s}.
\]

Set \(x=t^2\), \(s=q^2\), and continue \(\delta\) evenly to negative \(t\). From

\[
\frac{2q}{t^2-q^2}=\frac1{t-q}-\frac1{t+q}
\]

and the oddness of \(f=d\delta/dt\), the integral becomes \((\pi/2t)\,g(t)\), where

\[
g(t)=Hf(t)=\frac1\pi\,\mathrm{PV}\!\int_{-\infty}^{\infty}\frac{f(q)}{t-q}\,dq .
\]

Multiplication by \(t\) gives, for \(t>0\),

\[
Mg+t\,\tau(\delta)=k_0,\qquad M=\frac{\pi A}{2}=\frac{\mu}{4(1-\nu)},\quad k_0=\frac{K}{\sqrt{2\pi}}. \tag{4}
\]

This equation yields (2) a second time. Multiply by \(f/t\) and integrate over \(t>0\). The stress term gives \(\int\tau\,d\delta=-\Phi(\delta_{tip})\), so

\[
-\Phi(\delta_{tip})=k_0\int_0^\infty\frac ft\,dt-M\int_0^\infty\frac{fg}{t}\,dt .
\]

Both integrands are even, so the integrals are \(-\tfrac{\pi}{2}Hf(0)\) and \(-\tfrac{\pi}{2}H(fg)(0)\). Now \(f+ig\) is the boundary value of a function analytic in the upper half-plane, and so is its square \(f^2-g^2+2ifg\). Hence \(H(f^2-g^2)=2fg\), and since \(H^2=-1\), \(H(fg)=(g^2-f^2)/2\). At \(t=0\), \(f=0\) by symmetry and \(g=k_0/M\) by (4). Thus

\[
\Phi(\delta_{tip})=\frac{\pi k_0^2}{2M}-\frac{\pi k_0^2}{4M}=\frac{\pi k_0^2}{4M}=\frac{K^2}{8M}=\frac{(1-\nu)K^2}{2\mu}.
\]

To obtain actual profiles, I mapped \(t\) to an angle, expanded \(\delta\) in cosines on a grid of 321 points, and solved (4) by Newton iteration. The tip slip was prescribed and \(K\) was an unknown. For \(\Phi=\gamma_{us}\sin^2(\pi\delta/b)\):

| \(\delta_{tip}/b\) | \(G\) from profile (J/m²) | \(\Phi(\delta_{tip})\) (J/m²) |
|---|---|---|
| 0.20 | 0.0587 | 0.0587 |
| 0.40 | 0.1538 | 0.1538 |
| 0.50 | 0.1700 | 0.1700 |
| 0.60 | 0.1538 | 0.1538 |

The load rises and then falls. To see which profiles are stable, hold \(K\) fixed and take the second variation of the total energy. Its lowest eigenvalue is positive at \(\delta_{tip}=0.44b\) and negative at \(0.56b\). The first profile is stable; the second is a saddle, from which slip can run away.

The other two laws in the opening were \(\gamma_{us}[1-\cos^4(\pi\delta/b)]\), which is the strongest, and \(\gamma_{sf}\sin^2(\pi\delta/2b)+C\sin^2(\pi\delta/b)\), which leaves a stable stacking fault of energy \(\gamma_{sf}=0.045\) J/m² at \(\delta=b\). The constant \(C\) was set so that the maximum is \(\gamma_{us}\). Their loads also peak at 0.1700 J/m². The fault law peaks at \(0.524b\), where its energy is greatest. The fault energy affects what follows emission, but at fixed \(\gamma_{us}\) it does not enter the threshold.

The quartic law shows a computed peak at \(0.507b\) instead of \(0.5b\). At that slip its energy is below the maximum by a fraction \((0.007\pi)^4\approx2\times10^{-7}\), while the computed \(G\) of this law departs from (2) by up to \(1.3\times10^{-4}\) relative to \(\Phi\). The location is thus not resolved; the height is.

**Stage 5: lattice shift and slip are different quantities**

An atomistic stacking energy \(\Psi(\Delta)\) is a function of the relative shift \(\Delta\) of two atomic planes. Part of that shift is ordinary elastic strain, already counted in the body. Remove it by

\[
\delta=\Delta-c\tau,\qquad \tau=\frac{d\Psi}{d\Delta},
\]

with \(c\) the inverse initial slope of \(\tau(\Delta)\). Then

\[
\Phi=\int\tau\,d\delta=\int\tau\,d\Delta-c\int\tau\,d\tau=\Psi-\tfrac12c\tau^2 .
\]

At the unstable point \(\tau=0\), so the correction vanishes and (3) stands.

For the sine law, \(c=b^2/(2\pi^2\gamma_{us})\) and \(\tau=(\pi\gamma_{us}/b)\sin(2\pi\Delta/b)\). The correction is \(\gamma_{us}\sin^2(\pi\Delta/b)\cos^2(\pi\Delta/b)\), leaving \(\Phi=\gamma_{us}\sin^4(\pi\Delta/b)\). Early slip is suppressed, while the maximum is unchanged.

There is a useful limit. If the initial slope is that of planes a distance \(h\) apart, \(\mu/h\), then \(2\pi^2\gamma_{us}/b^2=\mu/h\), and (3) becomes \(K_c=\mu b/[\pi\sqrt{(1-\nu)h}]\). This Frenkel estimate replaces the computed energy barrier by elastic stiffness and a sine shape. For the copper values below and \(h=0.209\) nm it lies 22 % above (3). For the same reason, the sine law with \(\gamma_{us}=0.17\) J/m² has \(c=0.0065\) nm/GPa, larger than \(h/\mu=0.0043\) nm/GPa, so the subtraction removes more than the body's own elastic shift. This leaves (3) untouched but affects the profile widths and barriers given later.

**Numbers for a copper line**

Take rough, typical copper values: \(\mu=48\) GPa, \(\nu=0.34\), partial Burgers length \(b=0.148\) nm and \(\gamma_{us}=0.17\) J/m². Since 1 GPa nm = 1 J/m²,

\[
K_c=\sqrt{\frac{2(48)(0.17)}{0.66}}=4.97\ \text{GPa}\sqrt{\text{nm}}=0.157\ \text{MPa}\sqrt{\text m}.
\]

For a crack of half-length \(a\) under remote shear \(\tau_\infty\), \(Z=\tau_\infty z/\sqrt{z^2-a^2}\), with \(z\) measured from the crack centre. At a distance \(\zeta\) from the tip this is \(\tau_\infty\sqrt{a/2\zeta}\), so \(K=\tau_\infty\sqrt{\pi a}\). With \(a=100\) nm, emission requires \(4.97/\sqrt{100\pi}=0.28\) GPa, or about 280 MPa.

Stresses of a few hundred MPa are plausible in thin copper films, so the load is not remote from practice. But film stress is mainly in-plane tension, and its shear on a given plane is smaller. A crack in an interconnect can also follow an interface and open as it shears. The model omits that opening, which can change the stacking barrier itself; its effect is not sized here. The model laws are also even in the slip, whereas in copper only one sense of shear along \(\langle11\bar2\rangle\) carries atoms over the low barrier \(\gamma_{us}\) to the fault position; the opposite sense pushes them on top of each other and meets a much higher barrier. The result is therefore a scale for aligned shear in the easy sense, not a safe stress for a line.

Several other omissions can be sized:

- **Continuum description.** For the sine law with the elastic shift removed, slip at emission falls to half its tip value within 0.35 nm, or 2.3 Burgers lengths; the other two laws give about 0.30 and 0.37 nm. This is small beside the crack half-length of 100 nm, which supports the use of \(K\), but a continuous profile is strained at so few atomic spacings.
- **Anisotropy.** Let \(L\) be the elastic matrix for which \(G=\tfrac12\mathbf K^TL^{-1}\mathbf K\). Slip of amplitude \(q\) changes the tip loading to \(\mathbf K-qL\mathbf e_1\). Removing its shear part needs \(q=K/L_{11}\), and the release rate left at the tip is then lower by \(qK-\tfrac12q^2L_{11}=K^2/(2L_{11})\). As in Stage 2, this difference equals \(\Phi(\delta_{tip})\), which is \(\gamma_{us}\) at emission. Thus \(K_c=\sqrt{2\gamma_{us}L_{11}}\). Rough cubic constants \(C_{11},C_{12},C_{44}=168,121,75\) GPa, for slip along \([11\bar2]\) on \((111)\), give \(L_{11}=75.1\) GPa against the isotropic \(\mu/(1-\nu)=72.7\) GPa. This assumes that the crack faces stay free of traction. In the cubic crystal, shear also displaces them slightly along their normal, by about 6 % of their sliding. For the easy sense of shear, the one that emits the partial, they would press together unless a small opening load holds them apart. For open faces and these rough constants, the threshold changes by only about 2 %.
- **Misalignment.** On a plane tilted by 10°, the shear resolved from the crack field is lower, and the required \(K\) rises by about 2.7 %. This estimate covers the resolved shear only. The stress that the slip exerts on itself also changes on a tilted plane, at the same order in the angle; solving the sine-law profile on that plane gives a rise nearer 2.4 %. Neither figure includes the effect of normal stress on the stacking barrier or the energy of the surface step that slip then creates, which can raise the threshold.
- **Temperature of use.** If \(\mu\) and \(\gamma_{us}\) both soften by an assumed 0.04 % per kelvin, \(K_c\propto\sqrt{\mu\gamma_{us}}\) falls by 14 % between 300 and 650 K.

Thermal activation also lowers the threshold. At fixed \(K<K_c\), the energy of the saddle profile minus that of the stable one is a barrier per length of straight front. For the sine law with the elastic shift removed, it is 0.084 eV/nm at \(0.905K_c\) and 0.32 eV/nm at \(0.768K_c\). Unlike \(K_c\), this barrier depends on the shape of the law: at the higher load it is about 0.09 eV/nm for the fault law and 0.13 eV/nm for the quartic law, both with the shift removed, and 0.05 eV/nm for the sine law without that removal. The lengths below use the two sine-law values stated first. For an assumed \(10^{12}\) attempts per second, a barrier of \(k_BT\ln10^{12}\) is crossed in about one second. At 300 K this is 0.71 eV, corresponding to 8.5 nm of front at the higher load and 2.2 nm at the lower. At 650 K, with the barriers kept at these values, the lengths are 18 and 4.8 nm. The softening assumed above makes them longer still: if the higher load is held fixed, it exceeds the lowered \(K_c\) and meets no barrier at all.

A real nucleus is a curved loop, whose ends cost energy that this estimate leaves out. As a rough guide, a loop can form within a second when the crossable length is at least comparable with the width the loop needs. The crossable length grows as \(K\) approaches \(K_c\), where the barrier vanishes, and as the temperature rises. Some emission below (3) is therefore to be expected, but deciding how far below requires a three-dimensional saddle calculation. Equation (3) is the athermal limit at which, within this model, no barrier remains.
